# Why carrier capture survives cooling: tunnelling between displaced oscillators: a program that tests the result

```python
# Result under test: carrier capture by a defect through one lattice mode.
# Classical lattice: F_cl = exp(-Eb/kT)/sqrt(4 pi lam kT), zero as T -> 0.
# Quantum lattice:   F = R/hw, with R -> exp(-S) S^p/p! as T -> 0 (finite).
# hw: phonon energy; S: Huang-Rhys factor; p: released energy / hw;
# lam = S hw: relaxation energy; Eb = (p hw-lam)^2/(4 lam): crossing height;
# F: thermally averaged Franck-Condon density (1/eV); R: its line weight.
# F = R/hw assumes that lattice broadening spreads each line over about hw.
# x: lattice coordinate in oscillator units; the final minimum is at sqrt(2S).
# Capture coefficient C = (2 pi/hbar) M0^2 volume F.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive, gammaln

kB = const.k / const.e
hbar = const.hbar / const.e
hw, S, p = 0.040, 20.0, 8
M0, volume_cm3 = 0.010, 1e-21
mass_ratio, eps_r = 0.4, 10.0          # rough values for 4H-SiC
lam, dE = S * hw, p * hw
Eb = (dE - lam)**2 / (4 * lam)


def bose(T):
    return 1 / np.expm1(hw / (kB * T))


def line_weight(T, s, q):
    a = hw / (2 * kB * T)
    z = s / np.sinh(a)
    return np.exp(-s / np.tanh(a) + q * a + z + np.log(ive(q, z)))


def zero_weight(s, q):
    return np.exp(-s + q * np.log(s) - gammaln(q + 1))


def classical(T, s, q):
    relax = s * hw
    barrier = (q * hw - relax)**2 / (4 * relax)
    return np.exp(-barrier / (kB * T)) / np.sqrt(4 * np.pi * relax * kB * T)


# Oscillator states on a grid; overlaps come from direct integration.
x = np.linspace(-24, 32, 9001)
dx = x[1] - x[0]


def states(y, count):
    f = np.zeros((count, y.size))
    f[0] = np.pi**-0.25 * np.exp(-y * y / 2)
    f[1] = np.sqrt(2) * y * f[0]
    for j in range(1, count - 1):
        f[j + 1] = (np.sqrt(2 / (j + 1)) * y * f[j]
                    - np.sqrt(j / (j + 1)) * f[j - 1])
    return f


initial = states(x, 41)
m = np.arange(41)
n_final = np.arange(121)


def final_states(s, ratio=1.0):
    y = np.sqrt(ratio) * (x - np.sqrt(2 * s))
    return ratio**0.25 * states(y, 121)


def populations(T):
    w = np.exp(-m * hw / (kB * T))
    return w / w.sum()


def level_terms(T, overlap, q):
    return populations(T) * overlap[m, m + q]**2


final = final_states(S)
O = dx * initial @ final.T

# Closed thermal sum against explicit overlaps.
for T in (40, 77, 300, 600):
    assert np.isclose(level_terms(T, O, p).sum(), line_weight(T, S, p),
                      rtol=1e-7)
assert np.isclose(O[0, p]**2, zero_weight(S, p), rtol=1e-8)

# Classical density from a canonical average over a narrow gap window.
x0 = np.sqrt(2 * S)


def V_i(y):
    return hw * y * y / 2


def V_f(y):
    return hw * (y - x0)**2 / 2 - dE


T = 300
edge = 1e-4
lo = brentq(lambda y: V_i(y) - V_f(y) + edge, -20, 20)
hi = brentq(lambda y: V_i(y) - V_f(y) - edge, -20, 20)


def boltzmann(y):
    return np.exp(-V_i(y) / (kB * T))


window = quad(boltzmann, lo, hi)[0] / quad(boltzmann, -15, 15)[0]
assert np.isclose(window / (2 * edge), classical(T, S, p), rtol=1e-4)
x_cross = brentq(lambda y: V_i(y) - V_f(y), -20, 20)
assert np.isclose(V_i(x_cross), Eb, rtol=1e-9)

# On resonance the matrix element of x is x_cross times the overlap.
# This fixes the mean of x in the transfer, not a single point.
X = dx * (initial * x) @ final.T
assert np.max(np.abs(X[m, m + p] - x_cross * O[m, m + p])) < 1e-9

# First thermal correction, for activated and nearly barrierless capture.
slopes = []
for s, q in ((S, p), (9.0, 8)):
    ov = dx * initial @ final_states(s).T
    measured = (level_terms(40, ov, q).sum() / ov[0, q]**2 - 1) / bose(40)
    predicted = (q + 1 - s)**2 / (q + 1) - 1
    assert np.isclose(measured, predicted, rtol=0.01)
    slopes.append(measured)


# Under-barrier actions by quadrature, on both sides of p = S.
def tunnelling(s, q):
    d = np.sqrt(2 * s)
    cross = (s - q) / d
    turn = d - np.sqrt(2 * q)
    act_i = abs(quad(lambda y: abs(y), 0, cross)[0])
    act_f = abs(quad(lambda y: np.sqrt(max((y - d)**2 - 2 * q, 0)),
                     turn, cross)[0])
    return act_i, act_f, 2 * (act_i + np.sign(s - q) * act_f)


S2, p2 = 5.0, 15
O2 = dx * initial @ final_states(S2).T
for s, q, ov in ((S, p, O), (S2, p2, O2)):
    theta = tunnelling(s, q)[2]
    assert np.isclose(theta, s - q + q * np.log(q / s), atol=1e-6)
    exact_exponent = -np.log(ov[0, q]**2 * np.sqrt(2 * np.pi * q))
    # Stirling's series leaves an error of about 1/(12 q).
    assert abs(exact_exponent - theta) < 1.05 / (12 * q)
act_i, act_f, theta = tunnelling(S, p)


# Activation energy: temperature slope against mean capturing level.
def activation(T):
    b = 1 / (kB * T)
    h = 1e-4 * b
    up = line_weight(1 / (kB * (b + h)), S, p)
    down = line_weight(1 / (kB * (b - h)), S, p)
    return -(np.log(up) - np.log(down)) / (2 * h)


def capture_levels(T):
    w = level_terms(T, O, p)
    w = w / w.sum()
    below = w[(m + 0.5) * hw < Eb].sum()
    return (w * m).sum(), below


for T in (77, 300):
    assert np.isclose(activation(T), hw * (capture_levels(T)[0] - bose(T)),
                      rtol=1e-4, atol=1e-8)

# Approach to the classical law at large S and high temperature.
a = 0.1
T_test = hw / (2 * kB * a)
log_ratio = np.log(line_weight(T_test, 2000., 800)
                   / (hw * classical(T_test, 2000., 800)))
law = (2000.**2 - 800.**2)**2 / (24 * 2000.**3) * a**3
assert np.isclose(log_ratio, law, rtol=0.02)
assert abs(line_weight(3000, S, p) / hw / classical(3000, S, p) - 1) < 0.004

# Exact variance of the number of emitted phonons.
joint = populations(300)[:, None] * O**2
change = n_final[None, :] - m[:, None]
mean = (joint * change).sum()
variance = (joint * change**2).sum() - mean**2
assert np.isclose(mean, S, rtol=1e-6)
assert np.isclose(variance, S * (2 * bose(300) + 1), rtol=1e-6)

prefactor = 2 * np.pi / hbar * M0**2 * volume_cm3
F0 = O[0, p]**2 / hw
T_equal = brentq(lambda t: classical(t, S, p) - F0, 50, 600)
assert classical(20, S, p) < 1e-10 * F0

print(f"phonon energy {hw:.3f} eV, S {S:.0f}, p {p}")
print(f"released energy {dE:.2f} eV, relaxation {lam:.2f} eV")
print(f"coupling {M0:.3f} eV, volume {volume_cm3:.0e} cm3")
print(f"crossing height {Eb:.4f} eV, at x {x_cross:.3f}")
print(f"final minimum at x {x0:.3f}")
print(f"ground level below crossing by {Eb - hw / 2:.4f} eV")
print(f"line weight at 0 K {O[0, p]**2:.4e}")
print(f"C quantum at 0 K {prefactor * F0:.3e} cm3/s")
for T in (300, 200, 150, 77, 40, 20):
    cq = prefactor * line_weight(T, S, p) / hw
    cc = prefactor * classical(T, S, p)
    print(f"{T} K: C quantum {cq:.3e}, classical {cc:.3e} cm3/s,"
          f" ratio {cq / cc:.3g}")
print(f"classical C equals 0 K tunnelling C at {T_equal:.1f} K")
for T in (300, 77):
    mean_m, below = capture_levels(T)
    print(f"{T} K: activation quantum {activation(T):.5f},"
          f" classical {Eb - kB * T / 2:.5f} eV")
    print(f"{T} K: mean capturing level {mean_m:.4f},"
          f" occupation {bose(T):.5f}")
    print(f"{T} K: captures from levels below crossing {100 * below:.2f} %")
print(f"actions/hbar: initial {act_i:.4f}, final {act_f:.4f}")
print(f"tunnelling exponent {theta:.4f}")
print(f"thermal correction / n: {slopes[0]:.3f}")
print(f"same for S=9, p=8: {slopes[1]:.3f}")
slow = zero_weight(2 * S, 2 * p) / (hw / 2)
print(f"0 K rate factor if phonon energy halves: {slow / F0:.3e}")
a300 = hw / (2 * kB * 300)
estimate = (S**2 - p**2)**2 / (24 * S**3) * a300**3
actual = np.log(line_weight(300, S, p) / hw / classical(300, S, p))
print(f"300 K ln(quantum/classical): {actual:.4f}, estimate {estimate:.4f}")
gauss0 = np.exp(-(p - S)**2 / (2 * S)) / np.sqrt(2 * np.pi * S) / hw
print(f"0 K effective-temperature estimate / quantum {gauss0 / F0:.3f}")
Eb2 = hw * (p2 - S2)**2 / (4 * S2)
print(f"second case: S {S2:.0f}, p {p2}, crossing {Eb2:.3f} eV")
print(f"second case: F quantum 0 K {O2[0, p2]**2 / hw:.3e} 1/eV")
print(f"second case: F classical 300 K {classical(300, S2, p2):.3e} 1/eV")


# Rough sizes of some neglected effects for the main case. The factor for a
# softer mode compares two rates that both have half-quantum smearing.
def smeared(T, ov, ratio):
    width = 0.5
    miss = p + m[:, None] - ratio * n_final[None, :]
    g = np.exp(-miss**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    return (populations(T)[:, None] * ov**2 * g).sum() / hw


O_soft = dx * initial @ final_states(S, 0.9).T
for T in (300, 20):
    base = smeared(T, O, 1.0)
    soft = smeared(T, O_soft, 0.9) / base
    smear = base / (line_weight(T, S, p) / hw)
    extra = line_weight(T, S, p + 1) / line_weight(T, S, p)
    print(f"{T} K factors: final mode 10% softer {soft:.3f},"
          f" half-quantum smearing {smear:.3f}")
    print(f"{T} K factor: one more released quantum {extra:.3f}")

rydberg = const.value('Rydberg constant times hc in eV')
rydberg *= mass_ratio / eps_r**2


def coulomb_average(T, attractive):
    def integrand(root):
        u = root * root
        g = 2 * np.pi * np.sqrt(rydberg / (kB * T * u))
        factor = g / (-np.expm1(-g))
        if not attractive:
            factor *= np.exp(-g)
        return 4 / np.sqrt(np.pi) * u * np.exp(-u) * factor
    return quad(integrand, 1e-9, 9, epsabs=1e-14, limit=200)[0]


mass = mass_ratio * const.m_e
donor_cm3, donor_eV = 1e16, 0.06
print(f"rough mass {mass_ratio} m_e, permittivity {eps_r:.0f}, 3 valleys")
print(f"donors {donor_cm3:.0e} cm-3, depth {donor_eV:.2f} eV")
for T in (300, 77):
    att, rep = coulomb_average(T, True), coulomb_average(T, False)
    Nc = 6 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5 * 1e-6
    K = Nc / 2 * np.exp(-donor_eV / (kB * T))
    free = 2 / (1 + np.sqrt(1 + 4 * donor_cm3 / K))
    print(f"{T} K mean Sommerfeld factor: attractive {att:.2f},"
          f" repulsive {rep:.2e}")
    print(f"{T} K free-electron fraction {free:.3e}")
speed = np.sqrt(8 * const.k * 300 / (np.pi * mass)) * 100
sigma = prefactor * line_weight(300, S, p) / hw / speed
print(f"300 K thermal speed {speed:.3e} cm/s, cross-section {sigma:.2e} cm2")
# Decay length for a level dE deep. The actual depth changes along x, and the
# energy below doesn't measure how field tunnelling of carriers changes C.
length_nm = const.hbar / np.sqrt(2 * mass * dE * const.e) * 1e9
print(f"decay length {length_nm:.3f} nm;"
      f" energy at 0.1 MV/cm {0.01 * length_nm:.4f} eV")
hop = 2 * np.pi**2 * M0**2 / (hw * np.sqrt(4 * np.pi * lam * kB * 300))
print(f"300 K hopping chance per crossing, confined carrier {hop:.3f}")
print("all good")
```

Printed output:

```
phonon energy 0.040 eV, S 20, p 8
released energy 0.32 eV, relaxation 0.80 eV
coupling 0.010 eV, volume 1e-21 cm3
crossing height 0.0720 eV, at x 1.897
final minimum at x 6.325
ground level below crossing by 0.0520 eV
line weight at 0 K 1.3087e-03
C quantum at 0 K 3.123e-11 cm3/s
300 K: C quantum 1.522e-10, classical 1.156e-10 cm3/s, ratio 1.32
200 K: C quantum 7.833e-11, classical 3.517e-11 cm3/s, ratio 2.23
150 K: C quantum 5.081e-11, classical 1.009e-11 cm3/s, ratio 5.04
77 K: C quantum 3.217e-11, classical 7.165e-14 cm3/s, ratio 449
40 K: C quantum 3.123e-11, classical 4.349e-18 cm3/s, ratio 7.18e+06
20 K: C quantum 3.123e-11, classical 5.215e-27 cm3/s, ratio 5.99e+15
classical C equals 0 K tunnelling C at 193.8 K
300 K: activation quantum 0.03986, classical 0.05907 eV
300 K: mean capturing level 1.2670, occupation 0.27037
300 K: captures from levels below crossing 62.37 %
77 K: activation quantum 0.00118, classical 0.06868 eV
77 K: mean capturing level 0.0319, occupation 0.00242
77 K: captures from levels below crossing 99.97 %
actions/hbar: initial 1.8000, final 0.5348
tunnelling exponent 4.6697
thermal correction / n: 12.445
same for S=9, p=8: -1.000
0 K rate factor if phonon energy halves: 1.333e-02
300 K ln(quantum/classical): 0.2753, estimate 0.2723
0 K effective-temperature estimate / quantum 1.863
second case: S 5, p 15, crossing 0.200 eV
second case: F quantum 0 K 3.931e-03 1/eV
second case: F classical 300 K 1.713e-03 1/eV
300 K factors: final mode 10% softer 2.607, half-quantum smearing 1.030
300 K factor: one more released quantum 1.509
20 K factors: final mode 10% softer 5.164, half-quantum smearing 1.082
20 K factor: one more released quantum 2.222
rough mass 0.4 m_e, permittivity 10, 3 valleys
donors 1e+16 cm-3, depth 0.06 eV
300 K mean Sommerfeld factor: attractive 10.30, repulsive 9.69e-03
300 K free-electron fraction 9.895e-01
77 K mean Sommerfeld factor: attractive 20.30, repulsive 2.06e-04
77 K free-electron fraction 1.139e-01
300 K thermal speed 1.701e+07 cm/s, cross-section 8.95e-18 cm2
decay length 0.546 nm; energy at 0.1 MV/cm 0.0055 eV
300 K hopping chance per crossing, confined carrier 0.097
all good
```
